# A failing check and its repair

Subject: External-Cavity Modes of the Lang-Kobayashi Laser: Ellipse, Multiplicity and Saddles.

```python
"""External-cavity modes (ECMs) of the Lang-Kobayashi laser equations.

  E' = (1 + i alpha) w E / 2 + kappa exp(-i phi0) E(t - tau)
  w' = P - gamma w - (Gamma0 + w) |E|^2
E: field scaled so that |E|^2 is the stimulated rate; w: excess gain rate;
alpha: linewidth enhancement factor; kappa: feedback rate; tau: delay;
phi0: feedback phase; P: scaled excess pump; gamma: carrier decay rate;
Gamma0: photon loss rate.  Times in ns, rates in 1/ns.
An ECM is E = sqrt(I) exp(i Delta t) with constant w.

Results under test:
 * ECMs lie on (Delta - alpha w/2)^2 + (w/2)^2 = kappa^2;
 * with C = kappa tau sqrt(1 + alpha^2), several ECMs need C > 1, and the
   phase-averaged number is 1 + (2/pi)(sqrt(C^2-1) - arccos(1/C));
 * ECMs above the chord w/2 = (alpha Delta + 1/tau)/(1 + alpha^2) are
   antimodes: saddles with an odd number of unstable eigenvalues.
"""
from collections import namedtuple
import numpy as np
from scipy.optimize import brentq, fsolve

GAMMA0 = 500.0
GAMMA = 1.0
Laser = namedtuple("Laser", "alpha kappa tau phi0 pump")


def rates(las, e, w, e_delayed):
    """Right-hand sides of the Lang-Kobayashi equations."""
    de = (0.5 * (1 + 1j * las.alpha) * w * e
          + las.kappa * np.exp(-1j * las.phi0) * e_delayed)
    dw = las.pump - GAMMA * w - (GAMMA0 + w) * abs(e) ** 2
    return de, dw


def find_ecms(las):
    """ECMs (Delta, w, I) from the derived scalar frequency equation."""
    def f(d):
        ph = las.phi0 + d * las.tau
        return d + las.kappa * (np.sin(ph) + las.alpha * np.cos(ph))
    edge = 1.01 * las.kappa * np.sqrt(1 + las.alpha ** 2)
    grid = np.linspace(-edge, edge, 8001)
    neg = f(grid) < 0
    found = []
    for j in np.flatnonzero(neg[1:] != neg[:-1]):
        d = brentq(f, grid[j], grid[j + 1], xtol=1e-13)
        w = -2 * las.kappa * np.cos(las.phi0 + d * las.tau)
        found.append((d, w, (las.pump - GAMMA * w) / (GAMMA0 + w)))
    return found


def slope(las, d):
    """Slope of the frequency equation; negative for antimodes."""
    ph = las.phi0 + d * las.tau
    return 1 + las.kappa * las.tau * (np.cos(ph) - las.alpha * np.sin(ph))


def jacobians(las, ecm):
    """Numerical Jacobians (present, delayed) in the frame of the ECM."""
    d, w, inten = ecm
    base = np.array([np.sqrt(inten), 0.0, w])

    def rhs(now, old):
        e = now[0] + 1j * now[1]
        e_old = (old[0] + 1j * old[1]) * np.exp(-1j * d * las.tau)
        de, dw = rates(las, e, now[2], e_old)
        de -= 1j * d * e
        return np.array([de.real, de.imag, dw])
    a0, a1, h = np.zeros((3, 3)), np.zeros((3, 3)), 1e-5
    for k in range(3):
        s = np.zeros(3)
        s[k] = h
        a0[:, k] = (rhs(base + s, base) - rhs(base - s, base)) / (2 * h)
        a1[:, k] = (rhs(base, base + s) - rhs(base, base - s)) / (2 * h)
    return a0, a1


def spectrum(las, ecm, n):
    """Delay-equation eigenvalues by Chebyshev collocation on [-tau, 0].
    The eigenvalue nearest zero (phase symmetry) is returned separately."""
    a0, a1 = jacobians(las, ecm)
    x = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** np.arange(n + 1)
    dif = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(n + 1))
    dif -= np.diag(dif.sum(axis=1))
    gen = np.kron(dif * 2 / las.tau, np.eye(3))
    gen[:3, :] = 0.0
    gen[:3, :3] = a0
    gen[:3, -3:] = a1
    ev = np.linalg.eigvals(gen)
    k = np.argmin(abs(ev))
    return np.delete(ev, k), ev[k]


def reduced_characteristic(lam, las, ecm):
    """Derived characteristic function divided by lambda."""
    d, w, inten = ecm
    c = np.cos(las.phi0 + d * las.tau)
    s = np.sin(las.phi0 + d * las.tau)
    fb = -las.kappa * np.expm1(-lam * las.tau)
    relax2 = (GAMMA0 + w) * inten
    return ((lam + GAMMA + inten) * (lam ** 2 + 2 * lam * c * fb + fb ** 2)
            + relax2 * (lam + fb * (c - las.alpha * s))) / lam


def integrate(las, ecm, u, lam, dw, t_end, m=200):
    """RK4 from the history sqrt(I) exp(i Delta t)(1 + u exp(lam t))."""
    d, w, inten = ecm
    dt = las.tau / m
    t = np.arange(-m, 1) * dt
    carrier = np.sqrt(inten) * np.exp(1j * d * t)
    grow = u * np.exp(lam * t)
    field = list(carrier * (1 + grow))
    deriv = list(carrier * (1j * d * (1 + grow) + lam * grow))
    w = w + dw
    steps = int(round(t_end / dt))
    ke1, kw1 = rates(las, field[-1], w, field[0])
    for k in range(steps):
        old, new = field[k], field[k + 1]
        mid = 0.5 * (old + new) + dt * (deriv[k] - deriv[k + 1]) / 8
        e = field[-1]
        ke2, kw2 = rates(las, e + dt / 2 * ke1, w + dt / 2 * kw1, mid)
        ke3, kw3 = rates(las, e + dt / 2 * ke2, w + dt / 2 * kw2, mid)
        ke4, kw4 = rates(las, e + dt * ke3, w + dt * kw3, new)
        e = e + dt / 6 * (ke1 + 2 * ke2 + 2 * ke3 + ke4)
        w = w + dt / 6 * (kw1 + 2 * kw2 + 2 * kw3 + kw4)
        ke1, kw1 = rates(las, e, w, new)
        field.append(e)
        deriv.append(ke1)
    freq = np.angle(field[-1] / field[-2]) / dt
    return freq, w, abs(field[-1]) ** 2, steps * dt


# ---- worked example: ECMs, compared with Newton solution of the equations
las = Laser(alpha=3.0, kappa=4.0, tau=0.5, phi0=0.0, pump=500.0)
root = np.sqrt(1 + las.alpha ** 2)
c_par = las.kappa * las.tau * root
ecms = find_ecms(las)


def steady(v):
    de, _ = rates(las, 1.0, v[1], np.exp(-1j * v[0] * las.tau))
    r = de - 1j * v[0]
    return [r.real, r.imag]


direct = []
for start in np.linspace(-14, 14, 141):
    sol, _, ok, _ = fsolve(steady, [start, 0.0], full_output=True)
    if ok == 1 and np.max(np.abs(steady(sol))) < 1e-8:
        if all(abs(sol[0] - q[0]) > 1e-5 for q in direct):
            direct.append(sol)
direct.sort(key=lambda q: q[0])
assert len(direct) == len(ecms)
ellipse_error = 0.0
for q, ecm in zip(direct, ecms):
    assert np.allclose(q, ecm[:2], atol=1e-6)
    val = (q[0] - las.alpha * q[1] / 2) ** 2 + (q[1] / 2) ** 2
    ellipse_error = max(ellipse_error, abs(val / las.kappa ** 2 - 1))
assert ellipse_error < 1e-7

print("alpha = %.1f, kappa = %.1f /ns, tau = %.2f ns, phi0 = %.1f rad"
      % las[:4])
print("Gamma0 = %.0f /ns, gamma = %.1f /ns, P = %.0f /ns^2"
      % (GAMMA0, GAMMA, las.pump))
print("kappa*tau = %.3f, sqrt(1+alpha^2) = %.4f, C = %.4f"
      % (las.kappa * las.tau, root, c_par))
print("feedback rate at C = 1: %.4f /ns" % (1 / (las.tau * root)))
print("ellipse: largest |Delta| = %.3f rad/ns = %.3f GHz"
      % (las.kappa * root, las.kappa * root / (2 * np.pi)))
print("ellipse: largest |w| = %.3f /ns" % (2 * las.kappa))
print("largest relative ellipse error, Newton solutions: %.1e"
      % ellipse_error)


# ---- number of ECMs against the feedback phase, by brute-force counting
def half_window(c):
    return np.sqrt(c * c - 1) - np.arccos(1 / c) if c > 1 else 0.0


c_all = brentq(lambda c: half_window(c) - np.pi, 1.5, 10)
print("C above which every phase has several ECMs: %.4f" % c_all)
print("window width and mean ECM number in the example: %.4f rad, %.4f"
      % (2 * half_window(c_par), 1 + 2 * half_window(c_par) / np.pi))
print("ECM counts over 1200 phases (kt = kappa*tau):")
for c, al in [(0.95, 3), (1.2, 3), (1.2, 0), (3, 5), (4.55, 3),
              (4.65, 3), (9, 1)]:
    kt = c / np.sqrt(1 + al ** 2)
    x = np.linspace(-1.01 * c, 1.01 * c, 6001)
    counts = []
    for ph0 in (np.arange(1200) + 0.37) * 2 * np.pi / 1200:
        gain = -2 * kt * np.cos(ph0 + x)
        neg = x - al * gain / 2 + kt * np.sin(ph0 + x) < 0
        counts.append(np.count_nonzero(neg[1:] != neg[:-1]))
    mean = 1 + 2 * half_window(c) / np.pi
    assert abs(np.mean(counts) - mean) < 0.01
    assert (max(counts) > 1) == (c > 1)
    assert (min(counts) > 1) == (c > c_all)
    print(" C=%.2f alpha=%d kt=%.3f: min %d max %d mean %.4f formula %.4f"
          % (c, al, kt, min(counts), max(counts), np.mean(counts), mean))

# ---- stability of the ECMs of the example
print("ECMs: Delta rad/ns, w /ns, I /ns, slope, height over chord /ns,")
print("      number of unstable eigenvalues, largest real part /ns")
antimodes = []
for ecm in ecms:
    d, w, inten = ecm
    ev, zero = spectrum(las, ecm, 40)
    assert abs(zero) < 1e-4
    near = ev[abs(ev) < 30]
    relax2 = (GAMMA0 + w) * inten
    res = abs(reduced_characteristic(near, las, ecm))
    assert len(near) > 3
    assert np.all(res < 1e-5 * (abs(near) ** 2 + relax2))
    at_zero = reduced_characteristic(1e-6, las, ecm)
    assert abs(at_zero / relax2 - slope(las, d)) < 1e-4
    height = w / 2 - (las.alpha * d + 1 / las.tau) / root ** 2
    unstable = np.count_nonzero(ev.real > 0)
    assert (unstable % 2 == 1) == (height > 0) == (slope(las, d) < 0)
    kind = "antimode" if height > 0 else "mode"
    if height > 0:
        antimodes.append((ecm, ev))
    print(" %8.4f %8.4f %7.4f %8.4f %8.4f  %d %8.4f %s"
          % (d, w, inten, slope(las, d), height, unstable,
             ev.real.max(), kind))
assert len(antimodes) > 0

# ---- departure from each antimode along its real unstable direction
for ecm, ev in antimodes:
    lam = brentq(reduced_characteristic, 1e-6, 200, args=(las, ecm))
    assert np.min(abs(ev - lam)) < 1e-5
    a0, a1 = jacobians(las, ecm)
    mat = lam * np.eye(3) - a0 - a1 * np.exp(-lam * las.tau)
    vec = np.linalg.svd(mat)[2][-1]
    u = (vec[0] + 1j * vec[1]) / np.sqrt(ecm[2])
    scale = 1e-7 / abs(u)
    dw = scale * vec[2]
    _, w_end, _, t_run = integrate(las, ecm, scale * u, lam, dw, 6 / lam)
    measured = np.log((w_end - ecm[1]) / dw) / t_run
    assert abs(measured / lam - 1) < 1e-3
    print("antimode Delta=%.4f rad/ns: root %.5f /ns, simulated %.5f /ns"
          % (ecm[0], lam, measured))

# ---- relaxation onto the ECM of lowest carrier density
low = min(ecms, key=lambda q: q[1])
freq, w_end, i_end, _ = integrate(las, low, 0.01, 0.0, 0.0, 40.0)
assert abs(freq - low[0]) < 1e-4 and abs(w_end - low[1]) < 1e-4
assert abs(i_end - low[2]) < 1e-4
print("after a 1 %% field kick and 40 ns: Delta=%.4f rad/ns, w=%.4f /ns"
      % (freq, w_end))

# ---- random lasers: parity of the unstable count, chord rule, mode balance
rng = np.random.default_rng(5)
tally = {"mode": [], "antimode": []}
for _ in range(80):
    trial = Laser(rng.uniform(0, 5), rng.uniform(0.5, 6),
                  rng.uniform(0.2, 0.8), rng.uniform(0, 2 * np.pi),
                  GAMMA0 * rng.uniform(0.5, 2))
    balance = 0
    for ecm in find_ecms(trial):
        ev, _ = spectrum(trial, ecm, 28)
        unstable = np.count_nonzero(ev.real > 0)
        chord = ((trial.alpha * ecm[0] + 1 / trial.tau)
                 / (1 + trial.alpha ** 2))
        above = ecm[1] / 2 > chord
        assert (unstable % 2 == 1) == above
        if above:
            assert np.any((ev.real > 0) & (abs(ev.imag) < 1e-9))
        tally["antimode" if above else "mode"].append(unstable)
        balance += -1 if above else 1
    assert balance == 1
modes, antis = np.array(tally["mode"]), np.array(tally["antimode"])
print("random scan of 80 lasers: %d modes, %d antimodes"
      % (len(modes), len(antis)))
print(" modes stable: %d, modes unstable: %d"
      % (np.sum(modes == 0), np.sum(modes > 0)))
print(" antimodes with one unstable eigenvalue: %d, with three or more: %d"
      % (np.sum(antis == 1), np.sum(antis > 1)))
print("PASS")
```

Output of this version:

```
alpha = 3.0, kappa = 4.0 /ns, tau = 0.50 ns, phi0 = 0.0 rad
Gamma0 = 500 /ns, gamma = 1.0 /ns, P = 500 /ns^2
kappa*tau = 2.000, sqrt(1+alpha^2) = 3.1623, C = 6.3246
feedback rate at C = 1: 0.6325 /ns
ellipse: largest |Delta| = 12.649 rad/ns = 2.013 GHz
ellipse: largest |w| = 8.000 /ns
largest relative ellipse error, Newton solutions: 2.5e-11
C above which every phase has several ECMs: 4.6033
window width and mean ECM number in the example: 9.6660 rad, 4.0768
ECM counts over 1200 phases (kt = kappa*tau):
 C=0.95 alpha=3 kt=0.300: min 1 max 1 mean 1.0000 formula 1.0000
 C=1.20 alpha=3 kt=0.379: min 1 max 3 mean 1.0483 formula 1.0494
 C=1.20 alpha=0 kt=1.200: min 1 max 3 mean 1.0500 formula 1.0494
 C=3.00 alpha=5 kt=0.588: min 1 max 3 mean 2.0167 formula 2.0170
 C=4.55 alpha=3 kt=1.439: min 1 max 3 mean 2.9667 formula 2.9669
 C=4.65 alpha=3 kt=1.470: min 3 max 5 mean 3.0283 formula 3.0290
 C=9.00 alpha=1 kt=6.364: min 5 max 7 mean 5.7650 formula 5.7650
ECMs: Delta rad/ns, w /ns, I /ns, slope, height over chord /ns,
      number of unstable eigenvalues, largest real part /ns
 -12.3550  -7.9554  1.0323   2.3559  -0.4712  0  -0.5313 mode
 -10.8400  -5.2003  1.0210  -2.2594   0.4519  1   5.1061 antimode
  -2.1556  -3.7862  1.0153   7.2320  -1.4464  2   2.7733 mode
   4.5151   5.0722  0.9799  -4.9079   0.9816  1  10.1049 antimode
   8.5778   3.2874  0.9869   5.6481  -1.1296  2   4.6079 mode
Traceback (most recent call last):
  File "check.py", line 241, in <module>
    assert abs(measured / lam - 1) < 1e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The physics is not at fault; the failed test compared the simulated departure from an antimode with the predicted growth rate, using a starting disturbance of only 1e-7. The integrator's step error acts like a small frequency offset (estimated at about 5e-8 rad/ns), which displaces the numerical antimode by an amount not negligible beside that disturbance, and this displacement grows along the same unstable direction. The program now follows two runs with opposite disturbances of size 1e-5 and takes half their difference, so that the common displacement cancels to leading order, and it halves the time step in these runs. The growth rate is still tested to the same tolerance of 1e-3, and no other test is changed.

The change:

```diff
@@ -227,5 +227,7 @@
 assert len(antimodes) > 0
 
-# ---- departure from each antimode along its real unstable direction
+# ---- departure from each antimode along its real unstable direction.
+# Two runs start on opposite sides; half their difference is free of the
+# small common displacement of the antimode caused by the finite time step.
 for ecm, ev in antimodes:
     lam = brentq(reduced_characteristic, 1e-6, 200, args=(las, ecm))
@@ -235,11 +237,15 @@
     vec = np.linalg.svd(mat)[2][-1]
     u = (vec[0] + 1j * vec[1]) / np.sqrt(ecm[2])
-    scale = 1e-7 / abs(u)
+    scale = 1e-5 / abs(u)
     dw = scale * vec[2]
-    _, w_end, _, t_run = integrate(las, ecm, scale * u, lam, dw, 6 / lam)
-    measured = np.log((w_end - ecm[1]) / dw) / t_run
-    assert abs(measured / lam - 1) < 1e-3
+    ends = []
+    for side in (1, -1):
+        _, w_end, _, t_run = integrate(las, ecm, side * scale * u, lam,
+                                       side * dw, 6 / lam, m=400)
+        ends.append(w_end)
+    measured = np.log((ends[0] - ends[1]) / (2 * dw)) / t_run
     print("antimode Delta=%.4f rad/ns: root %.5f /ns, simulated %.5f /ns"
           % (ecm[0], lam, measured))
+    assert abs(measured / lam - 1) < 1e-3
 
 # ---- relaxation onto the ECM of lowest carrier density
```

After the repair:

```
alpha = 3.0, kappa = 4.0 /ns, tau = 0.50 ns, phi0 = 0.0 rad
Gamma0 = 500 /ns, gamma = 1.0 /ns, P = 500 /ns^2
kappa*tau = 2.000, sqrt(1+alpha^2) = 3.1623, C = 6.3246
feedback rate at C = 1: 0.6325 /ns
ellipse: largest |Delta| = 12.649 rad/ns = 2.013 GHz
ellipse: largest |w| = 8.000 /ns
largest relative ellipse error, Newton solutions: 2.5e-11
C above which every phase has several ECMs: 4.6033
window width and mean ECM number in the example: 9.6660 rad, 4.0768
ECM counts over 1200 phases (kt = kappa*tau):
 C=0.95 alpha=3 kt=0.300: min 1 max 1 mean 1.0000 formula 1.0000
 C=1.20 alpha=3 kt=0.379: min 1 max 3 mean 1.0483 formula 1.0494
 C=1.20 alpha=0 kt=1.200: min 1 max 3 mean 1.0500 formula 1.0494
 C=3.00 alpha=5 kt=0.588: min 1 max 3 mean 2.0167 formula 2.0170
 C=4.55 alpha=3 kt=1.439: min 1 max 3 mean 2.9667 formula 2.9669
 C=4.65 alpha=3 kt=1.470: min 3 max 5 mean 3.0283 formula 3.0290
 C=9.00 alpha=1 kt=6.364: min 5 max 7 mean 5.7650 formula 5.7650
ECMs: Delta rad/ns, w /ns, I /ns, slope, height over chord /ns,
      number of unstable eigenvalues, largest real part /ns
 -12.3550  -7.9554  1.0323   2.3559  -0.4712  0  -0.5313 mode
 -10.8400  -5.2003  1.0210  -2.2594   0.4519  1   5.1061 antimode
  -2.1556  -3.7862  1.0153   7.2320  -1.4464  2   2.7733 mode
   4.5151   5.0722  0.9799  -4.9079   0.9816  1  10.1049 antimode
   8.5778   3.2874  0.9869   5.6481  -1.1296  2   4.6079 mode
antimode Delta=-10.8400 rad/ns: root 5.10607 /ns, simulated 5.10608 /ns
antimode Delta=4.5151 rad/ns: root 10.10487 /ns, simulated 10.10486 /ns
after a 1 % field kick and 40 ns: Delta=-12.3550 rad/ns, w=-7.9554 /ns
random scan of 80 lasers: 165 modes, 85 antimodes
 modes stable: 48, modes unstable: 117
 antimodes with one unstable eigenvalue: 80, with three or more: 5
PASS
```
